\section*{Zero-bandwidth limit of a Gaussian random potential: averaged Green's function and self-consistent Born semicircle}

\subsection*{Premises and conventions}

Consider orthonormal donor orbitals $|i\rangle$, one on each donor, with a common unperturbed level $e$ and no hopping between donors. A static random potential shifts the level of donor $i$ by $v_i$, so that
\begin{equation}
H_{ij}=\delta_{ij}\,(e+v_i).
\label{eq:H}
\end{equation}
The shifts are jointly Gaussian with
\begin{equation}
\langle v_i\rangle=0,\qquad \langle v_i^2\rangle=V^2,\qquad V>0 .
\label{eq:stat}
\end{equation}
Correlations between different donors are left arbitrary. Electrons do not interact with each other except through whatever is already contained in $v_i$.

Angular brackets denote the average over the disorder. The complex energy is $z$ with $\operatorname{Im}z>0$, and
\begin{equation}
x=z-e,\qquad \xi=E-e,\qquad g=\frac1x .
\end{equation}
The averaged Green's function and the spectral function are
\begin{equation}
G(z)=\big\langle [(z-H)^{-1}]_{ii}\big\rangle,\qquad
A(E)=-\frac1\pi\lim_{\eta\to0^+}\operatorname{Im}G(E+i\eta).
\label{eq:defA}
\end{equation}
With this convention $A$ integrates to one and is the averaged density of states per donor orbital, for one spin direction.

The same formulas hold for plane waves of energy $e_k$ in a potential that is uniform within each realisation, which is the limit of a potential infinitely smooth on the electron wavelength. There $H|k\rangle=(e_k+v)|k\rangle$ with a single Gaussian number $v$, and one replaces $e$ by $e_k$ and $A(E)$ by $A(k,E)$.

\subsection*{Statement}

\textbf{(a) Full average.} All $(2n-1)!!$ pairings of order $V^{2n}$ have the same value, and
\begin{equation}
A(E)=\frac{1}{\sqrt{2\pi}\,V}\exp\!\left[-\frac12\left(\frac{\xi}{V}\right)^2\right].
\label{eq:gauss}
\end{equation}

\textbf{(b) Self-consistent Born approximation.} Keeping the non-crossing pairings alone gives the self-energy $\Sigma=V^2G_{\rm sc}$ and a semicircle of radius $D$, where $V=D/2$,
\begin{equation}
A_{\rm sc}(E)=\frac{\sqrt{D^2-\xi^2}}{2\pi V^2}\quad(|\xi|\le D),\qquad
A_{\rm sc}(E)=0\quad(|\xi|>D).
\label{eq:semi}
\end{equation}

\textbf{(c) Moments.} The odd moments about $e$ vanish in both cases. The even ones are
\begin{equation}
M_{2n}=(2n-1)!!\,V^{2n},\qquad
M^{\rm sc}_{2n}=C_nV^{2n},\qquad
C_n=\frac{1}{n+1}\binom{2n}{n},
\label{eq:moments}
\end{equation}
with $(-1)!!=1$. They agree for $n=0$ and $n=1$ and first differ in the fourth moment, which in units of $V^4$ is 3 for the Gaussian and 2 for the semicircle.

\begin{center}
\begin{tabular}{cccc}
$n$ & all pairings & non-crossing & non-crossing fraction\\
0 & 1 & 1 & 1\\
1 & 1 & 1 & 1\\
2 & 3 & 2 & 0.667\\
3 & 15 & 5 & 0.333\\
4 & 105 & 14 & 0.133
\end{tabular}
\end{center}

\subsection*{Proof of (a): the full average}

The matrix in \eqref{eq:H} is diagonal, so its resolvent is obtained donor by donor. Only the distribution of one shift enters the average:
\begin{equation}
G(z)=\int_{-\infty}^{\infty}\frac{P(v)}{x-v}\,dv,\qquad
P(v)=\frac{e^{-(v/V)^2/2}}{\sqrt{2\pi}\,V}.
\label{eq:Gint}
\end{equation}
Set $x=\xi+i\eta$ and take the imaginary part,
\begin{equation}
-\frac1\pi\operatorname{Im}G(E+i\eta)=\frac1\pi\int_{-\infty}^{\infty}\frac{\eta\,P(v)}{(\xi-v)^2+\eta^2}\,dv .
\end{equation}
The substitution $v=\xi-\eta\tan\theta$ turns this into
\begin{equation}
-\frac1\pi\operatorname{Im}G(E+i\eta)=\frac1\pi\int_{-\pi/2}^{\pi/2}P(\xi-\eta\tan\theta)\,d\theta .
\label{eq:theta}
\end{equation}
Since $P$ is bounded and continuous, dominated convergence permits the limit $\eta\to0^+$ under the integral. The result is $A(E)=P(\xi)$, which is \eqref{eq:gauss}.

\paragraph{The pairings.} The perturbation series in the shift is
\begin{equation}
\frac{1}{x-v}\;\sim\;g+gvg+gvgvg+\dots
\end{equation}
Its average at order $2n$ is $g^{2n+1}\langle v^{2n}\rangle$. By Wick's theorem for Gaussian variables, $\langle v^{2n}\rangle$ is the sum over all ways of joining the $2n$ vertices in pairs, each pair contributing $\langle v^2\rangle=V^2$. Without hopping, all vertices sit on the same donor and all propagators equal $g$. Every pairing therefore contributes the same amount,
\begin{equation}
V^{2n}g^{2n+1},
\label{eq:each}
\end{equation}
whether its lines cross or not.

To count the pairings, join the first vertex to any of the $2n-1$ others, then the first remaining vertex to any of the $2n-3$ others, and so on. The count is $(2n-1)!!$, and hence
\begin{equation}
\langle v^{2n}\rangle=(2n-1)!!\,V^{2n}.
\label{eq:wick}
\end{equation}
Because $A(E)=P(\xi)$, these are the moments $M_{2n}$. The odd moments vanish because $P$ is even.

\paragraph{Meaning of the series.} The ratio of successive nonzero terms has modulus $(2n+1)V^2/|x|^2$, which grows without bound, so the series diverges at every finite $x$. It is nevertheless asymptotic. The finite geometric sum gives the identity
\begin{equation}
\frac1{x-v}=\sum_{m=0}^{2p+1}\frac{v^m}{x^{m+1}}+\frac{v^{2p+2}}{x^{2p+2}(x-v)} .
\end{equation}
For real $v$ one has $|x-v|\ge\operatorname{Im}x$. Averaging then yields
\begin{equation}
\left|G-\sum_{n=0}^{p}\frac{(2n-1)!!\,V^{2n}}{x^{2n+1}}\right|
\le\frac{(2p+1)!!\,V^{2p+2}}{|x|^{2p+2}\operatorname{Im}x}.
\label{eq:bound}
\end{equation}
On the imaginary axis, $x=iy$ with $y\to\infty$, the right side is of order $y^{-2p-3}$, the order of the first omitted term. The diagram counts are thus the coefficients of the asymptotic expansion of $G$.

\subsection*{Proof of (b): the non-crossing pairings}

Number the vertices $1,\dots,2n$ along the propagator line. Two pairs cross if their vertices alternate, that is, if $a<b<c<d$ with $a$ joined to $c$ and $b$ joined to $d$. Let $C_n$ be the number of pairings without any crossing, and $C_0=1$.

\paragraph{Recurrence.} In a non-crossing pairing, the vertices between vertex 1 and its partner are paired among themselves. Their number is even, say $2k$, and the partner is vertex $2k+2$. The enclosed vertices can be paired in $C_k$ ways and the $2(n-1-k)$ vertices beyond the partner in $C_{n-1-k}$ ways. Therefore
\begin{equation}
C_n=\sum_{k=0}^{n-1}C_kC_{n-1-k},\qquad n\ge1 .
\label{eq:rec}
\end{equation}

\paragraph{Convergence.} Mark each vertex as the left or the right end of its pair. A non-crossing pairing can be recovered from these marks, because each right end must be joined to the nearest unmatched left end before it. There are at most $2^{2n}$ sequences of marks, so $C_n\le4^n$. With the value \eqref{eq:each} for each pairing, the sum
\begin{equation}
G_{\rm sc}(z)=\sum_{n=0}^{\infty}\frac{C_nV^{2n}}{x^{2n+1}}
\label{eq:Gsc}
\end{equation}
converges absolutely for $|x|>D$.

\paragraph{Self-energy.} Multiply \eqref{eq:Gsc} by $x$, separate the term $n=0$ and insert \eqref{eq:rec}. With $l=n-1-k$,
\begin{equation}
xG_{\rm sc}=1+V^2\sum_{k,l\ge0}\frac{C_kV^{2k}}{x^{2k+1}}\,\frac{C_lV^{2l}}{x^{2l+1}}
=1+V^2G_{\rm sc}^2 .
\label{eq:quad}
\end{equation}
Division by $G_{\rm sc}$, which is nonzero by \eqref{eq:quad}, gives the Dyson equation
\begin{equation}
G_{\rm sc}=\frac{1}{x-\Sigma},\qquad \Sigma=V^2G_{\rm sc}.
\label{eq:scba}
\end{equation}
This is the self-consistent Born approximation: one disorder line spans a propagator that itself carries all non-crossing corrections.

\paragraph{Choice of root.} The quadratic equation \eqref{eq:quad} has two roots. The series \eqref{eq:Gsc} behaves as $1/x$ at large $|x|$, which selects
\begin{equation}
G_{\rm sc}=\frac{2}{D^2}\left(x-\sqrt{x-D}\,\sqrt{x+D}\right),
\label{eq:root}
\end{equation}
with principal square roots. On the real axis below $-D$ both square roots change sign across the axis and their product is continuous. The function \eqref{eq:root} is therefore analytic everywhere outside the segment $[-D,D]$, and it continues the series to the whole upper half-plane.

\paragraph{Spectral function.} Let $x\to\xi+i0^+$. For $|\xi|<D$ the first square root tends to $i\sqrt{D-\xi}$ and the second to $\sqrt{D+\xi}$, so
\begin{equation}
G_{\rm sc}(E+i0^+)=\frac{2}{D^2}\left(\xi-i\sqrt{D^2-\xi^2}\right).
\label{eq:cut}
\end{equation}
For $|\xi|\ge D$ the limit is real. Inserting both cases into the definition \eqref{eq:defA} of the spectral function gives \eqref{eq:semi}.

\subsection*{Proof of (c): moments and their first difference}

The coefficient of $x^{-2n-1}$ in \eqref{eq:Gsc} is a contour integral around a counterclockwise circle of radius larger than $D$,
\begin{equation}
C_nV^{2n}=\frac1{2\pi i}\oint x^{2n}G_{\rm sc}\,dx .
\end{equation}
The circle can be contracted onto the segment $[-D,D]$, since $G_{\rm sc}$ is analytic outside it and bounded near it. The values below the segment are the complex conjugates of those above. The two sides combine to
\begin{equation}
C_nV^{2n}=-\frac1\pi\int_{-D}^{D}\xi^{2n}\operatorname{Im}G_{\rm sc}(E+i0^+)\,d\xi
=\int_{-D}^{D}\xi^{2n}A_{\rm sc}\,d\xi .
\label{eq:contour}
\end{equation}
Thus the number of non-crossing pairings is the moment of the semicircle in units of $V^{2n}$. For $n=0$ this confirms the normalisation.

To evaluate the integral, put $\xi=D\sin\theta$:
\begin{equation}
C_n=\frac{2\cdot4^n}{\pi}\int_{-\pi/2}^{\pi/2}\sin^{2n}\theta\,\cos^2\theta\,d\theta
=\frac{2\cdot4^n}{\pi}\,(I_n-I_{n+1}),
\end{equation}
where $I_n=\int_{-\pi/2}^{\pi/2}\sin^{2n}\theta\,d\theta$. Integration by parts gives
\begin{equation}
I_{n+1}=\frac{2n+1}{2n+2}I_n,\qquad I_0=\pi,\qquad
I_n=\frac{\pi}{4^n}\binom{2n}{n}.
\end{equation}
Consequently $I_n-I_{n+1}=I_n/(2n+2)$, and $C_n$ takes the Catalan form in \eqref{eq:moments}. The odd moments vanish because $A_{\rm sc}$ is even in $\xi$.

Using $(2n-1)!!=(2n)!/(2^nn!)$, the fraction of pairings that do not cross is
\begin{equation}
\frac{C_n}{(2n-1)!!}=\frac{2^n}{(n+1)!}.
\label{eq:fraction}
\end{equation}
It equals one for $n=0,1$. From order $n$ to $n+1$ it is multiplied by $2/(n+2)$, which is at most $2/3$ for $n\ge1$, so it decreases from $n=1$ onwards and tends to zero.

At $n=2$ the three pairings are $(12)(34)$, $(14)(23)$ and $(13)(24)$. The last one crosses. Dropping it removes one of the three equal contributions $V^4$ to the fourth moment.

The same omission appears in the self-energy. On the imaginary axis at large $|x|$, inversion of the expansions of $G$ and $G_{\rm sc}$ gives
\begin{equation}
x-\frac1G=\frac{V^2}{x}+\frac{2}{x^3}V^4+O(x^{-5}),\qquad
\Sigma=\frac{V^2}{x}+\frac{V^4}{x^3}+O(x^{-5}).
\label{eq:sigmas}
\end{equation}
The difference $V^4g^3$ is the crossed self-energy diagram. This completes the proof.

\subsection*{Illustration: phosphorus donors in compensated silicon}

Take a model impurity band with an assumed donor density $N_D=$ 2 × 10¹⁶ $\mathrm{cm^{-3}}$ and an assumed compensation ratio $K=N_A/N_D=$ 0.5. Each acceptor is taken to have captured one electron from a donor. There are then $KN_D$ negative acceptors and $KN_D$ positive donors per unit volume, and the density of charges $N_c$ is twice $KN_D$. Their arrangement is frozen, and their positions are taken as independent and uniform.

Let a charge at distance $r$ shift a donor level by $\pm\phi(r)$, with
\begin{equation}
\phi(r)=\frac{q^2}{4\pi\varepsilon_0\varepsilon_r}\,\frac{e^{-r/\lambda}}{r},
\end{equation}
where $q$ is the elementary charge and $\lambda=$ 30 nm is an assumed screening length. For the relative permittivity the model adopts the compiled static value for Si, $\varepsilon_r=$ 11.7 (Ioffe Institute, 300 K).

The mean shift vanishes because the two signs are equally frequent. For $N$ charges in a volume $\Omega$, the products of different charges have signs that sum to $-N$. They contribute $-N(\int\phi\,d^3r)^2/\Omega^2$ to the variance, which vanishes as $\Omega\to\infty$ at fixed $N/\Omega=N_c$. The squares of single terms remain:
\begin{equation}
V^2=N_c\int\phi^2\,d^3r
=N_c\left(\frac{q^2}{4\pi\varepsilon_0\varepsilon_r}\right)^2 4\pi\int_0^\infty e^{-2r/\lambda}\,dr
=2\pi\lambda N_c\left(\frac{q^2}{4\pi\varepsilon_0\varepsilon_r}\right)^2 .
\label{eq:V}
\end{equation}
The model now replaces the distribution of shifts by a Gaussian with this variance and sets the hopping to zero, so that the premises \eqref{eq:H} and \eqref{eq:stat} apply. The rms shift is $V=$ 7.56 meV.

The Gaussian falls to half its maximum at $|\xi|=V\sqrt{2\ln2}$ and the semicircle at $|\xi|=V\sqrt3$. The model band has the following properties:
\begin{itemize}
\item Full width at half maximum: 17.8 meV for the Gaussian, 26.2 meV for the semicircle.
\item Density of states at the centre, per donor orbital and spin direction: $1/(\sqrt{2\pi}V)=$ 52.8 $\mathrm{eV^{-1}}$ for the Gaussian, $1/(\pi V)=$ 42.1 $\mathrm{eV^{-1}}$ for the semicircle.
\item Fourth root of the fourth moment: $3^{1/4}V=$ 9.95 meV for the Gaussian, $2^{1/4}V=$ 8.99 meV for the semicircle.
\end{itemize}
The semicircle ends at $|\xi|=D=$ 15.1 meV. The Gaussian places a fraction $\operatorname{erfc}(\sqrt2)=$ 4.55 \% of the donor levels beyond these edges, where the self-consistent Born approximation has none.